# The octahedral ligand field in a d shell, derived two ways: test program

```python
# Result under test: in an O_h field (axes along the fourfold axes) a d shell feels
#   U = A00 + A40 [C40 + sqrt(5/14)(C44 + C4,-4)],  C_kq = sqrt(4 pi/(2k+1)) Y_kq,  A40 = 21 Dq,
# with levels e_g = A00 + 6 Dq, t2g = A00 - 4 Dq. For six charges -Z e at distance R:
#   A_kq = (Z e^2/4 pi eps0) I_k S_kq, I_k = <r_<^k / r_>^(k+1)>, S_kq = sum_i conj C_kq(ligand i),
#   Dq = (Z e^2/4 pi eps0) I_4 / 6.  A p core shell is not split; isotropic p->d weights t2g:eg = 3:2
#   in the one-electron picture (no p-d Coulomb or exchange multiplets).
import itertools
from math import factorial, sqrt, pi
import numpy as np
import sympy as sy
from sympy.physics.wigner import wigner_3j
from scipy import constants as sc
from scipy.special import lpmv, eval_legendre
from scipy.integrate import quad
from scipy.linalg import eigh
from pyscf import gto
from pyscf.scf import hf
hf.MUTE_CHKFILE = True
rng = np.random.default_rng(1)

def C(k, q, v):
    v = np.atleast_2d(np.asarray(v, float))
    ct = np.clip(v[:, 2] / np.linalg.norm(v, axis=1), -1, 1)
    m = abs(q)
    f = sqrt(factorial(k - m) / factorial(k + m)) * lpmv(m, k, ct) * np.exp(1j * m * np.arctan2(v[:, 1], v[:, 0]))
    return f if q >= 0 else (-1) ** m * np.conj(f)

def S(k, q, lig):
    return np.conj(C(k, q, lig)).sum()

octa = np.vstack([np.eye(3), -np.eye(3)])
cube = np.array(list(itertools.product([1, -1], repeat=3))) / sqrt(3)
pts = rng.normal(size=(60, 3)); pts /= np.linalg.norm(pts, axis=1)[:, None]

# addition theorem
for k in range(7):
    lhs = sum(np.conj(C(k, q, pts[:30])) * C(k, q, pts[30:]) for q in range(-k, k + 1))
    assert np.allclose(lhs, eval_legendre(k, (pts[:30] * pts[30:]).sum(1)), atol=1e-12)

# projector on O_h invariants from the 48 signed permutation matrices
group = [np.eye(3)[list(p)] * np.array(s)[:, None] for p in itertools.permutations(range(3))
         for s in itertools.product([1, -1], repeat=3)]
basis = lambda k, v: np.array([C(k, q, v) for q in range(-k, k + 1)]).T
proj = {k: np.linalg.lstsq(basis(k, pts), sum(basis(k, pts @ g) for g in group) / 48, rcond=None)[0] for k in range(7)}
ninv = [np.trace(proj[k]).real for k in range(7)]
assert np.allclose(ninv, [1, 0, 0, 0, 1, 0, 1], atol=1e-10)
v4 = proj[4][:, 4] / proj[4][4, 4]
a0 = sqrt(5 / 14)
assert np.allclose(v4, [a0, 0, 0, 0, 1, 0, 0, 0, a0], atol=1e-10)
v6 = proj[6][:, 6] / proj[6][6, 6]
for lig in (octa, cube):
    assert np.allclose(v4, [S(4, q, lig) / S(4, 0, lig) for q in range(-4, 5)], atol=1e-10)
    assert np.allclose(v6, [S(6, q, lig) / S(6, 0, lig) for q in range(-6, 7)], atol=1e-10)
    assert max(abs(S(k, q, lig)) for k in (1, 2, 3, 5) for q in range(-k, k + 1)) < 1e-12
print("O_h invariants for k=0..6:", np.round(ninv).astype(int))
print(f"A44/A40 from projector = {v4[8].real:.6f}; A64/A60 = {v6[10].real:.6f}")
print(f"octahedron S00, S40, S44 = {S(0,0,octa).real:.4f}, {S(4,0,octa).real:.4f}, {S(4,4,octa).real:.6f}")
assert abs(S(4, 0, octa) - 3.5) < 1e-12 and abs(S(4, 4, octa) - 4 * sqrt(35 / 128)) < 1e-12

# symbolic: invariance under the threefold axis, and Taylor series of the six Coulomb terms (R = 1)
x, y, z, t, a = sy.symbols('x y z t a', real=True)
r2 = x**2 + y**2 + z**2
p40 = (35*z**4 - 30*z**2*r2 + 3*r2**2) / 8
p44 = sy.sqrt(sy.Rational(35, 128)) * ((x + sy.I*y)**4 + (x - sy.I*y)**4)
assert np.allclose(sy.lambdify((x, y, z), p40)(*pts.T), C(4, 0, pts))
assert np.allclose(sy.lambdify((x, y, z), sy.expand(p44))(*pts.T), C(4, 4, pts) + C(4, -4, pts))
P = sy.expand(p40 + a * p44)
eqs = sy.Poly(sy.expand(P - P.subs({x: y, y: z, z: x}, simultaneous=True)), x, y, z).coeffs()
sol = sy.solve(eqs, a, dict=True)
assert len(sol) == 1 and sy.simplify(sol[0][a] - sy.sqrt(sy.Rational(5, 14))) == 0
cubic = x**4 + y**4 + z**4 - sy.Rational(3, 5) * r2**2
assert sy.expand(P.subs(sol[0]) - sy.Rational(5, 2) * cubic) == 0
u, s = sy.symbols('u s')
gen = 1 / sy.sqrt(1 - 2*t*u + t**2*s)
tay = [sy.expand(sum((sy.diff(gen, t, n).subs(t, 0) / sy.factorial(n)).subs({u: w, s: r2})
                     for w in (x, -x, y, -y, z, -z))) for n in range(5)]
assert tay[0] == 6 and tay[1:4] == [0, 0, 0] and sy.expand(tay[4] - sy.Rational(35, 4) * cubic) == 0
print("symbolic ratio =", sol[0][a], "; Taylor x^4 coefficient =", sy.Poly(tay[4], x, y, z).coeff_monomial(x**4))

# angular matrix elements by sphere quadrature against 3j symbols
ct, wt = np.polynomial.legendre.leggauss(12)
ph = 2 * pi * np.arange(24) / 24
st = np.sqrt(1 - ct**2)
grid = np.array([[st[i]*np.cos(p), st[i]*np.sin(p), ct[i]] for i in range(12) for p in ph])
W = np.repeat(wt, 24) * 2 * pi / 24
def G(l, k, q):
    B = basis(l, grid)
    return (2*l + 1) / (4*pi) * (B.conj().T * (W * C(k, q, grid))) @ B
for l in (1, 2):
    for k in range(7):
        for q in range(-k, k + 1):
            ref = [[(-1.0)**m * (2*l+1) * float(wigner_3j(l, k, l, 0, 0, 0) * wigner_3j(l, k, l, -m, q, n))
                    if q == m - n else 0.0 for n in range(-l, l + 1)] for m in range(-l, l + 1)]
            assert np.allclose(G(l, k, q), ref, atol=1e-12)
            if k > 2*l or k % 2:
                assert abs(G(l, k, q)).max() < 1e-12
assert np.allclose(21 * np.diag(G(2, 4, 0)), [1, -4, 6, -4, 1]) and abs(21 * G(2, 4, 4)[4, 0] - sqrt(70)) < 1e-11
print("21<m|C40|m>, m=-2..2:", np.round(21 * np.diag(G(2, 4, 0)).real, 6), f"; 21<2|C44|-2> = {21*G(2,4,4)[4,0].real:.6f}")
Hd = lambda r: 21 * (G(2, 4, 0) + r * (G(2, 4, 4) + G(2, 4, -4)))
assert np.allclose(np.linalg.eigvalsh(Hd(a0)), [-4, -4, -4, 6, 6])
sym, asym = np.array([1, 0, 0, 0, 1.]), np.array([1, 0, 0, 0, -1.])
assert np.allclose(Hd(a0) @ sym, 6 * sym) and np.allclose(Hd(a0) @ asym, -4 * asym)
assert np.allclose(np.linalg.eigvalsh(Hd(0.4)), sorted([6, -4, -4, 1 + sqrt(70)*0.4, 1 - sqrt(70)*0.4]))
print("levels/Dq, cubic ratio:", np.round(np.linalg.eigvalsh(Hd(a0)), 6))
print("levels/Dq, ratio 0.4:", np.round(np.linalg.eigvalsh(Hd(0.4)), 4))

# other conventions and frames
tess = a0 * sqrt((W * abs(C(4, 4, grid) + C(4, -4, grid))**2).sum() / (W * abs(C(4, 0, grid))**2).sum())
assert abs(tess - sqrt(5 / 7)) < 1e-12
rot45 = octa @ np.array([[1, -1, 0], [1, 1, 0], [0, 0, sqrt(2)]]).T / sqrt(2)
e1, e3 = np.array([1, 1, -2]) / sqrt(6), np.ones(3) / sqrt(3)
trig = octa @ np.array([e1, np.cross(e3, e1), e3]).T
assert abs(S(4, 4, rot45) / S(4, 0, rot45) + a0) < 1e-12
assert abs(6 * S(4, 0, trig) + 14) < 1e-11 and abs(abs(S(4, 3, trig) / S(4, 0, trig)) - sqrt(10 / 7)) < 1e-12
for lig in (rot45, trig):
    assert np.allclose(np.linalg.eigvalsh(6 * sum(S(4, q, lig) * G(2, 4, q) for q in range(-4, 5))), [-4, -4, -4, 6, 6])
print(f"real-harmonic ratio = {tess:.6f}; 45-degree axes ratio = {(S(4,4,rot45)/S(4,0,rot45)).real:.6f}")
print(f"trigonal axes: A40/Dq = {6*S(4,0,trig).real:.4f}, |A43/A40| = {abs(S(4,3,trig)/S(4,0,trig)):.6f}")
print(f"cube/octahedron A40 = {(S(4,0,cube)/S(4,0,octa)).real:.6f}")

# worked example: frozen-core Hartree-Fock orbitals in six point charges
bohr_pm = sc.physical_constants['Bohr radius'][0] * 1e12
Eh = sc.physical_constants['Hartree energy in eV'][0]
ke = sc.e / (4 * pi * sc.epsilon_0) * 1e12          # e^2/(4 pi eps0) in eV pm
Z, R_pm, stretch = 2.0, 200.0, 1.05
R = R_pm / bohr_pm
print(f"Z = {Z:.0f}, R = {R_pm:.0f} pm, e^2/(4 pi eps0) = {ke:.3f} eV pm, axial stretch factor = {stretch}")
bsp = [[0, [0.1 * 2.5**i, 1.]] for i in range(18)] + [[1, [0.15 * 2.5**i, 1.]] for i in range(12)]
bd = [[2, [0.05 * 2.0**i, 1.]] for i in range(12)]
tetrag = octa * np.array([1, 1, stretch])
Dq_all = {}
for el, ch in (('Ti', 4), ('V', 5)):
    small = gto.M(atom=f'{el} 0 0 0', unit='Bohr', basis={el: bsp}, charge=ch, verbose=0)
    mol = gto.M(atom=f'{el} 0 0 0', unit='Bohr', basis={el: bsp + bd}, charge=ch, verbose=0)
    mf = hf.RHF(small); mf.conv_tol = 1e-10; mf.kernel()
    assert mf.converged
    n, ov = small.nao, mol.intor('int1e_ovlp')
    assert np.allclose(ov[:n, :n], small.intor('int1e_ovlp'))
    dm = np.zeros_like(ov); dm[:n, :n] = mf.make_rdm1()
    vj, vk = hf.get_jk(mol, dm)
    F = mol.intor('int1e_kin') + mol.intor('int1e_nuc') + vj - 0.5 * vk
    loc = mol.ao_loc_nr()
    def shell(l, root, skip=0):
        sh = [i for i in range(mol.nbas) if mol.bas_angular(i) == l][skip:]
        idx = np.array([loc[i] for i in sh])
        e, c = eigh(F[np.ix_(idx, idx)], ov[np.ix_(idx, idx)])
        Cm = np.zeros((mol.nao, 2*l + 1))
        for m in range(2*l + 1):
            Cm[idx + m, m] = c[:, root]
        ex = np.array([mol.bas_exp(i)[0] for i in sh])
        cf = c[:, root] * np.array([gto.gto_norm(l, b) for b in ex])
        return e[root], Cm, lambda r: (r * r**l * (cf * np.exp(-ex * r * r)).sum())**2
    def field(Cm, lig):
        M = 0
        for p in lig * R:
            with mol.with_rinv_origin(p):
                M = M + Z * Cm.T @ mol.intor('int1e_rinv') @ Cm
        return M * Eh
    q = lambda f, lo, hi: quad(f, lo, hi, epsabs=1e-13, epsrel=1e-12, limit=400)[0]
    e3d, Cd, rho = shell(2, 0)
    e2p, Cp2, _ = shell(1, 0)
    e3p, Cp3, _ = shell(1, 1)
    assert abs(e2p - mf.mo_energy[2]) < 1e-4 and abs(e3p - mf.mo_energy[6]) < 1e-4
    out = q(rho, R, 30)
    assert abs(q(rho, 0, R) + out - 1) < 1e-9
    mom4 = lambda f: q(lambda r: f(r) * r**4, 0, R) + q(lambda r: f(r) * r**4, R, 30)
    r4 = mom4(rho)
    assert abs(mom4(shell(2, 0, skip=1)[2]) / r4 - 1) < 0.01     # dropping the most diffuse d function moves <r^4> by under 1 %; not a bound on the basis error
    I = lambda k: (q(lambda r: rho(r) * r**k / R**(k+1), 0, R) + q(lambda r: rho(r) * R**k / r**(k+1), R, 30)) / bohr_pm
    A00, Dq = 6 * Z * ke * I(0), Z * ke * I(4) / 6
    Dq_in = Z * ke * r4 * bohr_pm**4 / (6 * R_pm**5)
    M = field(Cd, octa)                                # order xy, yz, z2, xz, x2-y2
    assert np.allclose(M, np.diag(A00 + Dq * np.array([-4, -4, 6, -4, 6])), rtol=0, atol=1e-6)
    assert np.allclose(np.linalg.eigvalsh(field(Cd, trig)), np.linalg.eigvalsh(M), rtol=0, atol=1e-7)
    Mc = field(Cd, cube)
    assert abs((Mc[2, 2] - Mc[0, 0]) / (10 * Dq) + 8 / 9) < 1e-6
    assert Dq_in > Dq > 0
    Dq_all[el] = Dq
    print(f"--- 3d electron on {el}{ch}+ core: E(HF core) = {mf.e_tot*Eh:.1f} eV, eps(3d) = {e3d*Eh:.3f} eV")
    print(f"<r^4> = {r4*bohr_pm**4:.4e} pm^4; weight beyond R = {out:.5f}")
    print(f"I0 = {I(0):.5e} 1/pm; I4 = {I(4):.5e} 1/pm; <r^4>/R^5 = {r4*bohr_pm**4/R_pm**5:.5e} 1/pm")
    print(f"A00 = {A00:.4f} eV; A40 = {21*Dq:.4f} eV; A44 = {21*Dq*a0:.4f} eV; Dq = {Dq:.5f} eV")
    print(f"direct integrals: E(eg)-mean = {M[2,2]-np.trace(M)/5:.5f} eV; E(t2g)-mean = {M[0,0]-np.trace(M)/5:.5f} eV")
    print(f"10Dq = {10*Dq:.4f} eV = {10*Dq*sc.e:.4e} J")
    print(f"r<R estimate: 10Dq = {10*Dq_in:.4f} eV, ratio to exact = {Dq_in/Dq:.4f}")
    spl = lambda Cm, lig: np.ptp(np.linalg.eigvalsh(field(Cm, lig)))
    assert spl(Cp2, octa) < 1e-8 and spl(Cp3, octa) < 1e-8
    assert spl(Cp2, tetrag) > 1e-4 and spl(Cp3, tetrag) > 1e-3
    Mt = field(Cd, tetrag)
    assert abs(Mt[2, 2] - Mt[4, 4]) > 1e-2
    print(f"O_h p splitting (max of 2p, 3p) = {max(spl(Cp2, octa), spl(Cp3, octa)):.0e} eV")
    print(f"stretched: 2p split {spl(Cp2, tetrag):.5f} eV, 3p split {spl(Cp3, tetrag):.5f} eV, eg split {Mt[4,4]-Mt[2,2]:.4f} eV")
    if el == 'Ti':
        dip = [np.kron(Cd.T @ d @ Cp2, np.eye(2)) for d in mol.intor('int1e_r')]
assert Dq_all['V'] < Dq_all['Ti']
print(f"Dq(Z+1 core-hole model)/Dq(no hole) = {Dq_all['V']/Dq_all['Ti']:.4f}")

# one-electron isotropic 2p_j -> 3d weights
sig = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]), np.diag([1, -1])]
Lop = [np.array([[-1j * float(sy.LeviCivita(i, j, k)) for k in range(3)] for j in range(3)]) for i in range(3)]
ev, U = np.linalg.eigh(0.5 * sum(np.kron(Lop[i], sig[i]) for i in range(3)))
assert np.allclose(ev, [-1, -1, .5, .5, .5, .5])
def weights(cols):
    w = sum((abs(d @ U[:, cols])**2).sum(1) for d in dip).reshape(5, 2).sum(1)
    return np.array([w[[0, 1, 3]].sum(), w[[2, 4]].sum()])
w3, w2 = weights([2, 3, 4, 5]), weights([0, 1])
tot = w3.sum() + w2.sum()
assert abs(w3[0]/w3[1] - 1.5) < 1e-9 and abs(w2[0]/w2[1] - 1.5) < 1e-9 and abs(w3.sum()/w2.sum() - 2) < 1e-9
print(f"weights L3 t2g, eg = {w3[0]/tot:.4f}, {w3[1]/tot:.4f}; L2 t2g, eg = {w2[0]/tot:.4f}, {w2[1]/tot:.4f}")
print("checks complete")
```

Output:

```
O_h invariants for k=0..6: [1 0 0 0 1 0 1]
A44/A40 from projector = 0.597614; A64/A60 = -1.870829
octahedron S00, S40, S44 = 6.0000, 3.5000, 2.091650
symbolic ratio = sqrt(70)/14 ; Taylor x^4 coefficient = 7/2
21<m|C40|m>, m=-2..2: [ 1. -4.  6. -4.  1.] ; 21<2|C44|-2> = 8.366600
levels/Dq, cubic ratio: [-4. -4. -4.  6.  6.]
levels/Dq, ratio 0.4: [-4.     -4.     -2.3466  4.3466  6.    ]
real-harmonic ratio = 0.845154; 45-degree axes ratio = -0.597614
trigonal axes: A40/Dq = -14.0000, |A43/A40| = 1.195229
cube/octahedron A40 = -0.888889
Z = 2, R = 200 pm, e^2/(4 pi eps0) = 1439.965 eV pm, axial stretch factor = 1.05
--- 3d electron on Ti4+ core: E(HF core) = -22998.6 eV, eps(3d) = -41.554 eV
<r^4> = 6.5191e+07 pm^4; weight beyond R = 0.00218
I0 = 4.99905e-03 1/pm; I4 = 1.94020e-04 1/pm; <r^4>/R^5 = 2.03723e-04 1/pm
A00 = 86.3815 eV; A40 = 1.9557 eV; A44 = 1.1687 eV; Dq = 0.09313 eV
direct integrals: E(eg)-mean = 0.55876 eV; E(t2g)-mean = -0.37251 eV
10Dq = 0.9313 eV = 1.4921e-19 J
r<R estimate: 10Dq = 0.9778 eV, ratio to exact = 1.0500
O_h p splitting (max of 2p, 3p) = 1e-14 eV
stretched: 2p split 0.01695 eV, 3p split 0.20420 eV, eg split 0.3648 eV
--- 3d electron on V5+ core: E(HF core) = -25498.9 eV, eps(3d) = -63.484 eV
<r^4> = 3.2152e+07 pm^4; weight beyond R = 0.00027
I0 = 4.99991e-03 1/pm; I4 = 9.95634e-05 1/pm; <r^4>/R^5 = 1.00476e-04 1/pm
A00 = 86.3963 eV; A40 = 1.0036 eV; A44 = 0.5998 eV; Dq = 0.04779 eV
direct integrals: E(eg)-mean = 0.28674 eV; E(t2g)-mean = -0.19116 eV
10Dq = 0.4779 eV = 7.6567e-20 J
r<R estimate: 10Dq = 0.4823 eV, ratio to exact = 1.0092
O_h p splitting (max of 2p, 3p) = 1e-14 eV
stretched: 2p split 0.01514 eV, 3p split 0.17184 eV, eg split 0.2557 eV
Dq(Z+1 core-hole model)/Dq(no hole) = 0.5132
weights L3 t2g, eg = 0.4000, 0.2667; L2 t2g, eg = 0.2000, 0.1333
checks complete
```
